**Block-Lanczos ligand-field cluster: truncation and double counting**

The program builds a ten-orbital cluster from a model rocksalt Wannier Hamiltonian, where A0 and A1 are the d and ligand blocks, B1 couples them, and B2 couples the ligand shell to the next block. It asserts that the cluster preserves local moments 0 to 3, that the fourth-moment error is B1ᵀB2ᵀB2B1, and that A1 and |B2| are the centroid and rms width of the hybridization spectrum in each cubic channel. For the d⁸ cation it asserts Δ = mean(A0) − μ − mean(A1) + 8U_av, where Δ is the charge-transfer energy, μ the double-counting potential and U_av the average d–d pair repulsion. Further assertions cover the free-ion terms, the three-configuration ground state, the d count from an energy derivative and the core-absorption sum rule. One ligand shell gives a one-particle splitting of 0.88 eV, against 0.80 eV for the band centroids of the periodic 216-site supercell. Three double-counting choices, two of which use the d count of this supercell, give Δ between 5.9 and 8.2 eV and satellite fractions between 2.0% and 0.8%. The parameters are round model values, and the core spectrum omits core–valence multipoles and core spin–orbit coupling.

## Program and output

```python
"""Ligand-field cluster from block Lanczos on a Wannier-type Hamiltonian.

Result under test: with seed Q0 (five d orbitals of one cation) the recursion
    H Q_j = Q_(j-1) B_j^T + Q_j A_j + Q_(j+1) B_(j+1)
gives a cluster (A0, B1, A1) that keeps local moments 0..3; the error of
moment 4 is B1^T B2^T B2 B1.  A1 and |B2| are centroid and rms width of the
hybridization spectrum in each cubic channel.  After subtraction of the
double-counting potential mu from the d level, the charge-transfer energy is
    Delta = mean(A0) - mu - mean(A1) + 8 U_av     (d8 cation).
H: model rocksalt crystal, round Slater-Koster parameters, energies in eV.
F0, F2, F4: Slater integrals; U_av: average d-d repulsion per electron pair.
Orbital order: z2, x2-y2 (e_g), xy, yz, zx (t_2g).
"""
import itertools
import numpy as np
from scipy.constants import e as elementary_charge
from scipy.optimize import brentq
from scipy.special import expit, eval_legendre

# ---------------------------------------------------------------- inputs (eV)
E_EG, E_T2G, E_P = 0.2, 0.0, -5.0
PD_SIGMA, PD_PI = -1.3, 0.6
PP_SIGMA, PP_PI = 0.6, -0.15
DD_SIGMA, DD_PI = -0.2, 0.1
F0, F2, F4 = 6.0, 10.0, 6.0
CORE_ATTRACTION = 7.0
SMEARING = 0.1
N_BLOCKS = 12
EG, T2G = 0, 2            # representative orbital of each cubic channel

# d orbitals as normalized traceless symmetric tensors
D = np.zeros((5, 3, 3))
D[0] = np.diag([-1, -1, 2]) / np.sqrt(6)
D[1] = np.diag([1, -1, 0]) / np.sqrt(2)
for k, (i, j) in enumerate([(0, 1), (1, 2), (2, 0)]):
    D[2 + k, i, j] = D[2 + k, j, i] = 1 / np.sqrt(2)


def d_components(u):
    """Sigma and pi components of the d orbitals about the unit vector u."""
    du = D @ u
    s = du @ u
    return np.sqrt(1.5) * s, np.sqrt(2) * (du - np.outer(s, u))


def rocksalt(size, dd_sigma, dd_pi):
    """Periodic size^3 supercell; the first five orbitals are the central d."""
    sites = list(itertools.product(range(size), repeat=3))
    start, is_p = {}, []
    for r in sites:
        start[r] = len(is_p)
        is_p += [False] * 5 if sum(r) % 2 == 0 else [True] * 3
    ham = np.zeros((len(is_p), len(is_p)))
    steps = [v for v in itertools.product((-1, 0, 1), repeat=3)
             if 1 <= np.dot(v, v) <= 2]
    for r in sites:
        cation = sum(r) % 2 == 0
        a = start[r]
        na = 5 if cation else 3
        onsite = [E_EG] * 2 + [E_T2G] * 3 if cation else [E_P] * 3
        ham[a:a + na, a:a + na] = np.diag(onsite)
        for v in steps:
            b = start[tuple((np.array(r) + v) % size)]
            u = np.array(v) / np.sqrt(np.dot(v, v))
            if np.dot(v, v) == 1:
                if cation:
                    sig, pi = d_components(-u)      # from ligand to cation
                    hop = PD_SIGMA * np.outer(-u, sig) + PD_PI * pi.T
                    ham[b:b + 3, a:a + 5] = hop
                    ham[a:a + 5, b:b + 3] = hop.T
            elif cation:
                sig, pi = d_components(u)
                ham[a:a + 5, b:b + 5] = (dd_sigma * np.outer(sig, sig)
                                         + dd_pi * pi @ pi.T)
            else:
                uu = np.outer(u, u)
                ham[a:a + 3, b:b + 3] = PP_SIGMA * uu + PP_PI * (np.eye(3) - uu)
    assert np.allclose(ham, ham.T)
    return ham, np.array(is_p)


def block_lanczos(ham, n_blocks):
    """Blocks Q, A and B (B[j] couples block j-1 to j; B[0] is unused)."""
    q = [np.eye(len(ham))[:, :5]]
    a, b = [], [None]
    for j in range(n_blocks):
        w = ham @ q[j]
        a.append(q[j].T @ w)
        if j == n_blocks - 1:
            break
        basis = np.hstack(q)
        for _ in range(2):                          # full reorthogonalization
            w = w - basis @ (basis.T @ w)
        left, s, right = np.linalg.svd(w, full_matrices=False)
        assert s.min() > 1e-6, "rank loss: deflation needed"
        q.append(left @ right)
        b.append((right.T * s) @ right)
    return q, a, b


def chain_matrix(a, b, n):
    t = np.zeros((5 * n, 5 * n))
    for j in range(n):
        t[5 * j:5 * j + 5, 5 * j:5 * j + 5] = a[j]
        if j:
            t[5 * j:5 * j + 5, 5 * j - 5:5 * j] = b[j]
            t[5 * j - 5:5 * j, 5 * j:5 * j + 5] = b[j].T
    return t


# ------------------------------------------------- one-particle construction
H, is_p = rocksalt(6, DD_SIGMA, DD_PI)
Q, A, B = block_lanczos(H, N_BLOCKS)
for m in (A[0], A[1], B[1], B[2]):                  # cubic channels decouple
    assert np.allclose(m, np.diag([m[0, 0]] * 2 + [m[2, 2]] * 3), atol=1e-9)

# first-shell cluster does not depend on the supercell
_, A_small, B_small = block_lanczos(rocksalt(4, DD_SIGMA, DD_PI)[0], 2)
assert np.allclose(A_small[1], A[1]) and np.allclose(B_small[1], B[1])

# closed forms without direct d-d hopping
_, A_nodd, B_nodd = block_lanczos(rocksalt(4, 0.0, 0.0)[0], 2)
t_pp = PP_SIGMA - PP_PI
assert np.isclose(B_nodd[1][EG, EG], np.sqrt(3) * abs(PD_SIGMA))
assert np.isclose(B_nodd[1][T2G, T2G], 2 * abs(PD_PI))
assert np.isclose(A_nodd[1][EG, EG], E_P + t_pp)
assert np.isclose(A_nodd[1][T2G, T2G], E_P - t_pp)

# moment theorem for two and three blocks
moments, x = [], Q[0]
for k in range(7):
    moments.append(x[:5])
    x = H @ x
for n in (2, 3):
    T = chain_matrix(A, B, n)
    product = B[2] @ B[1] if n == 2 else B[3] @ B[2] @ B[1]
    for k in range(2 * n + 1):
        misfit = moments[k] - np.linalg.matrix_power(T, k)[:5, :5]
        expected = product.T @ product if k == 2 * n else np.zeros((5, 5))
        assert np.allclose(misfit, expected, atol=1e-7)
moment4_error = (moments[4]
                 - np.linalg.matrix_power(chain_matrix(A, B, 2), 4)[:5, :5])

# bath seen by the central d shell: delete that shell and take moments
for ch in (EG, T2G):
    v, bath = H[5:, ch], H[5:, 5:]
    norm = v @ v
    mean = v @ bath @ v / norm
    variance = np.sum((bath @ v) ** 2) / norm - mean ** 2
    assert np.isclose(norm, B[1][ch, ch] ** 2)
    assert np.isclose(mean, A[1][ch, ch])
    assert np.isclose(variance, B[2][ch, ch] ** 2)

# resolvent, hybridization error and its bound
levels, C = np.linalg.eigh(H)
z = -2.0 + 3.0j
G_direct = (C[:5] / (z - levels)) @ C[:5].T
tail = np.zeros((5, 5), complex)
for j in range(N_BLOCKS - 1, 0, -1):
    tail = B[j].T @ np.linalg.inv(z * np.eye(5) - A[j] - tail) @ B[j]
G_chain = np.linalg.inv(z * np.eye(5) - A[0] - tail)
assert np.allclose(G_chain, G_direct, atol=1e-3)    # finite chain length
hyb_exact = z * np.eye(5) - A[0] - np.linalg.inv(G_direct)
hyb_cluster = B[1].T @ np.linalg.inv(z * np.eye(5) - A[1]) @ B[1]
hyb_error = np.linalg.norm(hyb_exact - hyb_cluster, 2)
hyb_bound = (np.linalg.norm(B[1], 2) * np.linalg.norm(B[2], 2)) ** 2 / z.imag ** 3
assert hyb_error <= hyb_bound

# antibonding bands of the supercell against antibonding levels of the chains
n_cells = len(H) // 8
n_lower = 3 * n_cells
gap = levels[n_lower] - levels[n_lower - 1]
assert gap > 0.5
midgap = 0.5 * (levels[n_lower] + levels[n_lower - 1])


def upper_band(energy, vectors, ch):
    """Centroid and rms width of local d weight above the p-d gap."""
    keep = energy > midgap
    w = vectors[ch, keep] ** 2
    centre = w @ energy[keep] / w.sum()
    return centre, np.sqrt(w @ (energy[keep] - centre) ** 2 / w.sum())


crystal = {ch: upper_band(levels, C, ch) for ch in (EG, T2G)}
chain_centres = {}
for n in (2, 3, 4, N_BLOCKS):
    en, vec = np.linalg.eigh(chain_matrix(A, B, n))
    chain_centres[n] = [upper_band(en, vec, ch)[0] for ch in (EG, T2G)]
for value, ch in zip(chain_centres[N_BLOCKS], (EG, T2G)):
    assert abs(value - crystal[ch][0]) < 0.05       # finite chain length

# occupations: 14 electrons per formula unit, no spin polarization
fermi = brentq(lambda m: expit((m - levels) / SMEARING).sum() - 7 * n_cells,
               levels[0] - 5, levels[-1] + 5)
filling = expit((fermi - levels) / SMEARING)
occ = (C[:5] ** 2) @ filling                        # per spin orbital
N_d = 2 * occ.sum()
N_L = 2 * (((Q[1].T @ C) ** 2) @ filling).sum()

# ------------------------------------------------------------ Coulomb tensor
x_gl, w_gl = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
ct, ph = [g.ravel() for g in np.meshgrid(x_gl, phi, indexing="ij")]
weight = np.repeat(w_gl, 16) * 2 * np.pi / 16
st = np.sqrt(1 - ct ** 2)
points = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=1)
Y = np.sqrt(15 / (8 * np.pi)) * np.einsum("aij,gi,gj->ga", D, points, points)
assert np.allclose(Y.T @ (weight[:, None] * Y), np.eye(5))
pair = weight[:, None, None] * Y[:, :, None] * Y[:, None, :]
cos_angle = np.clip(points @ points.T, -1, 1)
part = {k: np.einsum("gab,gh,hcd->abcd", pair, eval_legendre(k, cos_angle),
                     pair, optimize=True) for k in (0, 2, 4)}
eri = F0 * part[0] + F2 * part[2] + F4 * part[4]    # (ab|cd)
U_av = F0 - 2 * (F2 + F4) / 63
J = (F2 + F4) / 14
full_shell = 2 * np.einsum("abkk->ab", eri) - np.einsum("akkb->ab", eri)
assert np.allclose(full_shell, 9 * U_av * np.eye(5))

V10 = np.zeros((10,) * 4)
V10[:5, :5, :5, :5] = eri.transpose(0, 2, 1, 3)     # <ab|cd> = (ac|bd)
one = np.eye(2)
V20 = np.einsum("abcd,su,tv->satbucvd", V10, one, one).reshape((20,) * 4)
I, Jx = np.triu_indices(20, 1)
d_holes = (I % 10 < 5).astype(int) + (Jx % 10 < 5)
P_d = np.diag([1.0] * 5 + [0.0] * 5)


def two_hole_matrix(hole_one_body):
    t, unit = np.kron(one, hole_one_body), np.eye(20)
    w = (V20 + np.einsum("ik,jl->ijkl", t, unit)
         + np.einsum("ik,jl->ijkl", unit, t))
    r, c = I[:, None], Jx[:, None]
    return w[r, c, I, Jx] - w[r, c, Jx, I]


# free-ion d8 terms in Racah form, and the average pair energy
dd = np.ix_(d_holes == 2, d_holes == 2)
ion = two_hole_matrix(np.zeros((10, 10)))[dd]
rA, rB, rC = F0 - F4 / 9, F2 / 49 - 5 * F4 / 441, 35 * F4 / 441
terms = ([rA - 8 * rB] * 21 + [rA - 3 * rB + 2 * rC] * 5 + [rA + 7 * rB] * 9
         + [rA + 4 * rB + 2 * rC] * 9 + [rA + 14 * rB + 7 * rC])
assert np.allclose(np.linalg.eigvalsh(ion), np.sort(terms))
assert np.isclose(np.trace(ion) / 45, U_av)


# ------------------------------------------------------- many-body cluster
def cluster(mu):
    """Many-electron matrix (18 electrons) and filled-shell orbital energies."""
    h = chain_matrix(A, B, 2) - mu * P_d
    f = h + 9 * U_av * P_d
    e_full = 2 * np.trace(h) + 45 * U_av
    return two_hole_matrix(-f) + e_full * np.eye(len(I)), f, e_full


def analyse(mu):
    ham, f, e_full = cluster(mu)
    en, vec = np.linalg.eigh(ham)
    assert np.ptp(en[:3]) < 1e-7 and en[3] - en[2] > 1e-3      # 3A2g
    assert np.ptp(en[3:12]) < 1e-7 and en[12] - en[11] > 1e-3  # 3T2g
    # configuration averages define the charge-transfer energy
    avg = [np.diag(ham)[d_holes == k].mean() for k in (2, 1, 0)]
    delta = np.trace(A[0] - A[1]) / 5 - mu + 8 * U_av
    assert np.isclose(avg[1] - avg[0], delta)
    assert np.isclose(avg[2] - avg[0], 2 * delta + U_av)
    # three-configuration form of the ground state
    fd, fl, hop = f[0, 0], f[5, 5], np.sqrt(2) * f[0, 5]
    small = np.array([[-2 * fd + rA - 8 * rB, hop, 0],
                      [hop, -fd - fl, hop], [0, hop, -2 * fl]])
    assert np.isclose(np.linalg.eigvalsh(small)[0] + e_full, en[0], atol=1e-8)
    # d count from the energy derivative
    step = 1e-3
    e_plus = np.linalg.eigvalsh(cluster(mu + step)[0])[0]
    e_minus = np.linalg.eigvalsh(cluster(mu - step)[0])[0]
    n_d = -(e_plus - e_minus) / (2 * step)
    # isotropic core absorption: a core electron fills one d hole
    eps, orb = np.linalg.eigh(f - CORE_ATTRACTION * P_d)
    strength = np.zeros(10)
    for c in vec[:, :3].T:
        m = np.zeros((20, 20))
        m[I, Jx] = c
        m -= m.T
        amp = m[np.r_[0:5, 10:15]] @ np.kron(one, orb)
        strength += (amp ** 2).sum(axis=0).reshape(2, 10).sum(axis=0) / 3
    assert np.isclose(strength.sum(), 10 - n_d, atol=1e-5)
    lines = -eps[strength > 1e-8]
    middle = 0.5 * (lines.min() + lines.max())
    assert np.all(np.minimum(lines - lines.min(), lines.max() - lines) < 1e-7)
    satellite = strength[-eps > middle].sum() / strength.sum()
    return delta, n_d, en[3] - en[0], np.ptp(lines), satellite


def fully_localized(n):
    return F0 * (n - 0.5) - J * (n - 1) / 2


# mean-field potential of the lattice density: average and cubic anisotropy
hf = (2 * np.einsum("aabb,b->a", eri, occ) - np.einsum("abba,b->a", eri, occ))
mean_field = 0.9 * N_d * U_av
assert np.isclose(hf.mean(), mean_field)
hartree = 2 * np.einsum("aabb,b->a", F2 * part[2] + F4 * part[4], occ)
hartree_split = hartree[EG] - hartree[T2G]
assert np.isclose(hartree_split, -20 / 63 * F4 * (occ[T2G] - occ[EG]))
hf_split = hf[EG] - hf[T2G]

schemes = [("localized, lattice N", fully_localized(N_d)),
           ("localized, N = 8", fully_localized(8.0)),
           ("mean field, lattice N", mean_field)]
results = [(name, mu) + analyse(mu) for name, mu in schemes]

# -------------------------------------------------------------------- output
print(f"on-site e_g, t_2g, p: {E_EG}, {E_T2G}, {E_P} eV")
print(f"pd sigma, pi: {PD_SIGMA}, {PD_PI} eV")
print(f"pp sigma, pi: {PP_SIGMA}, {PP_PI} eV")
print(f"dd sigma, pi: {DD_SIGMA}, {DD_PI} eV")
print(f"F0, F2, F4: {F0}, {F2}, {F4} eV; core attraction {CORE_ATTRACTION} eV")
print(f"supercell orbitals: {len(H)}; smearing {SMEARING} eV")
for name, ch in (("e_g", EG), ("t_2g", T2G)):
    print(f"{name}: A0, A1, A2 = {A[0][ch, ch]:.4f}, {A[1][ch, ch]:.4f}, "
          f"{A[2][ch, ch]:.4f} eV")
    print(f"{name}: B1, B2 = {B[1][ch, ch]:.4f}, {B[2][ch, ch]:.4f} eV")
    print(f"{name}: p weight of blocks 1, 2 = "
          f"{(Q[1][is_p, ch] ** 2).sum():.4f}, {(Q[2][is_p, ch] ** 2).sum():.4f}")
    print(f"{name}: fourth-moment error {moment4_error[ch, ch]:.3f} eV^4 "
          f"of {moments[4][ch, ch]:.3f} eV^4")
    print(f"{name}: supercell antibonding centroid {crystal[ch][0]:.4f} eV, "
          f"rms width {crystal[ch][1]:.4f} eV")
print(f"hybridization error at z = -2+3i eV: {hyb_error:.4f} eV, "
      f"bound {hyb_bound:.4f} eV")
print(f"gap between p and d bands: {gap:.3f} eV")
for n, (ce, ctg) in chain_centres.items():
    print(f"{n} blocks: e_g {ce:.4f}, t_2g {ctg:.4f}, splitting {ce - ctg:.4f} eV")
print(f"supercell centroid splitting: {crystal[EG][0] - crystal[T2G][0]:.4f} eV")
print(f"lattice electrons in d, L, d+L: {N_d:.4f}, {N_L:.4f}, {N_d + N_L:.4f}")
print(f"occupation per spin orbital e_g, t_2g: {occ[EG]:.4f}, {occ[T2G]:.4f}")
print(f"U_av = {U_av:.4f} eV, J = {J:.4f} eV, Racah B = {rB:.4f} eV")
print(f"e_g - t_2g mean-field anisotropy, Hartree: {hartree_split:.4f} eV")
print(f"e_g - t_2g mean-field anisotropy, Hartree-Fock: {hf_split:.4f} eV")
for name, mu, delta, n_d, dd_exc, sep, sat in results:
    print(f"[{name}] mu = {mu:.4f} eV, Delta = {delta:.4f} eV")
    print(f"   cluster d electrons {n_d:.4f}, 3A2g-3T2g {dd_exc:.4f} eV "
          f"= {dd_exc * elementary_charge:.4e} J")
    print(f"   satellite at {sep:.4f} eV, fraction {100 * sat:.3f} percent")
print("done: every assertion held")
```

Printed output:

```
on-site e_g, t_2g, p: 0.2, 0.0, -5.0 eV
pd sigma, pi: -1.3, 0.6 eV
pp sigma, pi: 0.6, -0.15 eV
dd sigma, pi: -0.2, 0.1 eV
F0, F2, F4: 6.0, 10.0, 6.0 eV; core attraction 7.0 eV
supercell orbitals: 864; smearing 0.1 eV
e_g: A0, A1, A2 = 0.2000, -4.3060, -1.0115 eV
e_g: B1, B2 = 2.2782, 1.7820 eV
e_g: p weight of blocks 1, 2 = 0.9769, 0.3498
e_g: fourth-moment error 16.480 eV^4 of 131.331 eV^4
e_g: supercell antibonding centroid 1.0343 eV, rms width 0.6505 eV
t_2g: A0, A1, A2 = 0.0000, -5.6977, -2.6801 eV
t_2g: B1, B2 = 1.2649, 2.0441 eV
t_2g: p weight of blocks 1, 2 = 0.9000, 0.3815
t_2g: fourth-moment error 6.686 eV^4 of 61.189 eV^4
t_2g: supercell antibonding centroid 0.2388 eV, rms width 0.3532 eV
hybridization error at z = -2+3i eV: 0.2092 eV, bound 0.8032 eV
gap between p and d bands: 2.800 eV
2 blocks: e_g 1.1511, t_2g 0.2682, splitting 0.8829 eV
3 blocks: e_g 0.9574, t_2g 0.1877, splitting 0.7698 eV
4 blocks: e_g 1.0410, t_2g 0.2407, splitting 0.8003 eV
12 blocks: e_g 1.0343, t_2g 0.2388, splitting 0.7955 eV
supercell centroid splitting: 0.7955 eV
lattice electrons in d, L, d+L: 8.4115, 9.3455, 17.7569
occupation per spin orbital e_g, t_2g: 0.6085, 0.9962
U_av = 5.4921 eV, J = 1.1429 eV, Racah B = 0.1361 eV
e_g - t_2g mean-field anisotropy, Hartree: -0.7385 eV
e_g - t_2g mean-field anisotropy, Hartree-Fock: 1.9095 eV
[localized, lattice N] mu = 43.2336 eV, Delta = 5.9240 eV
   cluster d electrons 8.1714, 3A2g-3T2g 0.6997 eV = 1.1210e-19 J
   satellite at 5.8700 eV, fraction 2.015 percent
[localized, N = 8] mu = 41.0000 eV, Delta = 8.1575 eV
   cluster d electrons 8.1103, 3A2g-3T2g 0.5936 eV = 9.5102e-20 J
   satellite at 7.4819 eV, fraction 0.777 percent
[mean field, lattice N] mu = 41.5766 eV, Delta = 7.5809 eV
   cluster d electrons 8.1228, 3A2g-3T2g 0.6170 eV = 9.8856e-20 J
   satellite at 7.0333 eV, fraction 0.984 percent
done: every assertion held
```
